# Equivalent k-point meshes for a surface cell and its supercell

## Problem

Calculations for epitaxial growth compare a clean surface, described by its primitive cell, with reconstructed or adatom-covered surfaces, which may need a larger cell. Unless both calculations are converged with respect to their k-point meshes, sampling the two surfaces in different ways can add a false contribution to the energy difference.

A surface has primitive in-plane vectors \(\mathbf a_1,\mathbf a_2\). It is sampled with a Gamma-centred 12 by 12 mesh: the k-points divide each reciprocal vector into 12 equal steps, and one of them is \(\mathbf k=0\). The same surface is then described by a supercell with vectors \(\mathbf A_i=2\mathbf a_i\).

1. Show that a Gamma-centred 6 by 6 mesh gives the supercell the same one-electron states, and that no other Gamma-centred \(M\) by \(M\) mesh does.
2. Show that the electronic free energy of the supercell is then four times that of the primitive cell.
3. Take a hexagonal surface with lattice constant \(a=0.32\) nm, one orbital per surface atom, nearest-neighbour hopping \(t=0.20\) eV, 0.75 electron per atom and a Fermi smearing energy of 0.05 eV. What false energy appears if the clean supercell and the primitive cell are both given 6 by 6 meshes?

The surface is a slab with vacuum above it, and one k-point is used along the normal in both cells. In parts 1 and 2 the supercell is an exact repetition of the primitive cell: no atom is added, removed or displaced.

## Hints

**Hint 1.** Find the reciprocal vectors \(\mathbf B_i\) of the supercell from \(\mathbf A_i\cdot\mathbf B_j=2\pi\delta_{ij}\).

**Hint 2.** A Bloch state gains a phase when it is translated by \(\mathbf a_i\). What phase does it gain under \(2\mathbf a_i\)? Which different primitive phases give the same supercell phase?

**Hint 3.** Every integer from 0 to 11 can be written in one way as \(m+6g\), with \(m=0,\dots,5\) and \(g=0,1\).

**Hint 4.** For the energy, compare the weight of one k-point and the number of electrons in the two cells.

**Hint 5.** For part 3, ask which primitive mesh the supercell's 6 by 6 mesh stands for.

## Solution

### Labels of the states

The primitive reciprocal vectors obey \(\mathbf a_i\cdot\mathbf b_j=2\pi\delta_{ij}\). Since \(\mathbf A_i=2\mathbf a_i\), the condition \(\mathbf A_i\cdot\mathbf B_j=2\pi\delta_{ij}\) is met by

\[
\mathbf B_j=\tfrac12\mathbf b_j .
\]

Write a primitive k-point as \(\mathbf k=\kappa_1\mathbf b_1+\kappa_2\mathbf b_2\) and a supercell k-point as \(\mathbf K=K_1\mathbf B_1+K_2\mathbf B_2\). The fractions \(\kappa_i\) and \(K_i\) matter only up to an integer, because adding a reciprocal lattice vector changes no Bloch phase. A primitive Bloch state satisfies

\[
\psi(\mathbf r+\mathbf a_i)=e^{i\mathbf k\cdot\mathbf a_i}\psi(\mathbf r)=e^{2\pi i\kappa_i}\psi(\mathbf r).
\]

Applying the translation twice gives

\[
\psi(\mathbf r+\mathbf A_i)=e^{2\pi i(2\kappa_i)}\psi(\mathbf r).
\]

In the supercell this phase is called \(e^{2\pi iK_i}\), so

\[
K_i=2\kappa_i \pmod 1 .
\]

The state itself has not changed. Only its label has.

### Which primitive states sit at one supercell point

We also need the converse: that the supercell has no further states at \(\mathbf K\). Let \(T_i\) be the translation by \(\mathbf a_i\). On the space of functions with supercell label \(\mathbf K\), two successive translations multiply by a number:

\[
T_i^2=e^{2\pi iK_i}.
\]

The Hamiltonian, \(T_1\) and \(T_2\) all commute, because the surface is still periodic under \(\mathbf a_1\) and \(\mathbf a_2\). Energy eigenstates can therefore be chosen as eigenstates of both translations. An eigenvalue of \(T_i\) must be a square root of \(e^{2\pi iK_i}\), and there are two:

\[
e^{2\pi i(K_i+g_i)/2},\qquad g_i=0,1 .
\]

Hence the states at \(\mathbf K\) are those of the four primitive points

\[
\kappa_i=\frac{K_i+g_i}{2},\qquad g_1,g_2\in\{0,1\}.
\]

This is band folding: four primitive k-points share one supercell k-point.

### The 6 by 6 mesh

On the supercell mesh \(K_i=m_i/6\) with \(m_i=0,\dots,5\). Then

\[
\kappa_i=\frac12\left(\frac{m_i}{6}+g_i\right)=\frac{m_i+6g_i}{12}.
\]

For \(g_i=0\) the numerator runs over 0 to 5, and for \(g_i=1\) over 6 to 11. Each integer from 0 to 11 occurs once. The 36 supercell points thus unfold into \(36\times4=144\) primitive points, which are the full 12 by 12 mesh with none missing and none repeated.

For a Gamma-centred \(M\) by \(M\) supercell mesh the same step gives

\[
\kappa_i=\frac12\left(\frac{m_i}{M}+g_i\right)=\frac{m_i+Mg_i}{2M},
\]

where the numerator takes each value from 0 to \(2M-1\) once. The supercell mesh therefore stands for a primitive mesh of \(2M\) divisions. Equality with 12 divisions requires \(2M=12\), so \(M=6\). Another mesh may be adequate for some purpose, but it does not give exactly the same set of states.

The same argument for an \(s\)-fold repetition has \(g=0,\dots,s-1\) and gives \(sM\) primitive divisions. A matching Gamma-centred mesh exists along that direction if \(s\) divides the primitive number of divisions. With 12 divisions a threefold cell takes 4, while a fivefold cell has no match; the primitive mesh must then be changed, for example to 10 or 15 divisions.

### Physical meaning

Every point of the primitive mesh satisfies \(e^{i\mathbf k\cdot12\mathbf a_i}=1\). These are the states of a finite crystal of 12 by 12 primitive cells with periodic boundary conditions. The supercell mesh imposes \(e^{i\mathbf K\cdot6\mathbf A_i}=1\), and \(6\mathbf A_i=12\mathbf a_i\). Both calculations treat the same finite crystal, cut into 144 small cells or 36 large ones. Here its side is \(12\times0.32=3.84\) nm.

For the hexagonal lattice \(|\mathbf b_i|=4\pi/(\sqrt3\,a)=22.67\) nm\(^{-1}\) and \(|\mathbf B_i|=11.34\) nm\(^{-1}\). The mesh spacing is

\[
\frac{|\mathbf b_i|}{12}=\frac{|\mathbf B_i|}{6}=1.889\ \text{nm}^{-1}.
\]

Equal spacing is a convenient sign of equivalence, but both meshes must also have the same origin, as Variation 1 shows.

The number of points left after symmetry reduction is a poor guide. With the point group 6mm of the hexagonal model, the 144 points reduce to 19 and the 36 points to 7. The ratio is not four, because points on symmetry lines have fewer distinct images than general points, and the two meshes contain them in different proportions.

### Free energy

Let \(\tau\) be the Fermi smearing energy, \(\mu\) the Fermi level and \(N\) the number of electrons per primitive cell. Each level \(\varepsilon\) has occupation

\[
f=\frac{1}{1+e^{(\varepsilon-\mu)/\tau}}
\]

for each of two spins. Its contribution to energy minus the entropy term, per spin, is

\[
f\varepsilon+\tau\left[f\ln f+(1-f)\ln(1-f)\right].
\]

Define \(L=\ln(1+e^{(\mu-\varepsilon)/\tau})\). Then \(\ln(1-f)=-L\) and \(\ln f=(\mu-\varepsilon)/\tau-L\). The bracket becomes \(f(\mu-\varepsilon)/\tau-L\), and the contribution is \(f\mu-\tau L\). Summing over spins and averaging over the 144 points gives

\[
F=\mu N-\frac{2\tau}{144}\sum_{\mathbf k,n}L(\varepsilon_{n\mathbf k}),
\qquad
N=\frac{2}{144}\sum_{\mathbf k,n}f(\varepsilon_{n\mathbf k}).
\]

The supercell holds \(4N\) electrons. Its sums run over the same levels, but with weight \(1/36=4/144\). Its electron-number condition is

\[
4N=\frac{2}{36}\sum f=4\,\frac{2}{144}\sum f,
\]

which is the primitive condition multiplied by four. The Fermi level is therefore the same, and

\[
F_{\rm super}=4\mu N-\frac{2\tau}{36}\sum L=4F .
\]

In a self-consistent mean-field calculation the potential depends on the density. Equal states with equal weights produce equal densities, so the primitive solution is also a solution in the supercell, provided that the basis, smearing and other settings are the same. The supercell may in addition allow a solution of lower symmetry, such as a magnetic pattern or a charge modulation, which the primitive cell forbids. If the calculation settles there, the energies differ because the two solutions differ, although the meshes are equivalent. A coarse mesh can itself favour such a solution, so it should be checked on denser meshes before it is given a physical meaning.

### A model surface

The numbers are set in the rough regime of gallium-terminated GaN(0001) during vapour-phase growth. Gallium brings three valence electrons to four tetrahedral bonds, so a broken bond at the surface holds \(3/4\) electron. The ideal surface band can hold two electrons per atom and is partly filled, which makes it sensitive to the mesh.

With an angle of 120 degrees between \(\mathbf a_1\) and \(\mathbf a_2\), the six nearest neighbours lie at \(\pm\mathbf a_1\), \(\pm\mathbf a_2\) and \(\pm(\mathbf a_1+\mathbf a_2)\). Each pair contributes \(-t(e^{i\phi}+e^{-i\phi})=-2t\cos\phi\), so

\[
\varepsilon=-2t\left[\cos2\pi\kappa_1+\cos2\pi\kappa_2+\cos2\pi(\kappa_1+\kappa_2)\right].
\]

Energies are measured from the orbital energy. The band runs from \(-6t=-1.2\) eV at Gamma to \(3t=0.6\) eV at \(\kappa_1=\kappa_2=1/3\).

Folding can be checked by hand at \(\mathbf K=0\). The four primitive points are \((0,0)\), \((\tfrac12,0)\), \((0,\tfrac12)\) and \((\tfrac12,\tfrac12)\). The first gives \(-6t\). At each of the others two cosines are \(-1\) and one is \(+1\), which gives \(2t\). Now build the supercell directly. Each of its four atoms has six neighbours, two of each of the other three kinds. At \(\mathbf K=0\) all phases are one, so the matrix has zeros on its diagonal and \(-2t\) everywhere else. The vector \((1,1,1,1)\) has eigenvalue \(3(-2t)=-6t\). For a vector whose components sum to zero, the other three components add up to minus the chosen one, so the eigenvalue is \(+2t\), three times. The two lists agree.

The whole mesh was tested numerically. The levels of the primitive 12 by 12 mesh, of the supercell 6 by 6 mesh and of the periodic 12 by 12 crystal were computed separately. The comparison was repeated for a random two-orbital Hamiltonian without point symmetry. The largest difference between sorted levels was \(4\times10^{-14}\) eV, which is rounding error.

With \(\tau=0.05\) eV the primitive cell on its 12 by 12 mesh has \(F=-0.416310\) eV, so \(4F=-1.665238\) eV before rounding of \(F\). The supercell gives:

| Supercell mesh | Primitive equivalent | \(F_{\rm super}-4F\) (meV) |
|---|---|---|
| 5 by 5 | 10 by 10 | −6.33 |
| 6 by 6 | 12 by 12 | 0.00 |
| 7 by 7 | 14 by 14 | 2.71 |
| 12 by 12 | 24 by 24 | 0.80 |

The last column measures disagreement with the 12 by 12 primitive calculation, not the error of the supercell mesh. The 12 by 12 supercell mesh is the denser sampling, yet it disagrees by 0.80 meV, because the primitive calculation has a mesh error of its own. Relative to a 240 by 240 mesh that error is \(-0.21\) meV per primitive cell, or \(-0.83\) meV per four cells. Measured from the dense result, the 7 by 7 mesh is off by \(2.71-0.83=1.88\) meV, more than the 6 by 6 mesh. Convergence is not monotonic in this partly filled band.

For part 3, the supercell on 6 by 6 points represents the 12 by 12 primitive mesh. The primitive cell on 6 by 6 points gives \(F=-0.406737\) eV. The apparent energy of turning the clean surface into itself is

\[
-1.665238-4(-0.406737)=-0.0383\ \text{eV},
\]

that is, \(-38.3\) meV per 2 by 2 cell. The true value is zero. Giving both cells the same mesh numbers means giving them different k-point spacings.

### The model beside the real surface

The lattice constant of 0.32 nm and a growth temperature of about 1300 K are rough values for GaN. The size and sign of the hopping are chosen, so the energies are not predictions for GaN. The false energy of part 3 becomes \(-10.0\) meV for \(t=0.10\) eV and \(+6.0\) meV for \(t=-0.20\) eV, since this band is not symmetric about its centre. The folding result does not depend on it. Several omissions would change the energies:

- A second-neighbour hopping of 0.02 eV, with the same sign as \(t\), raises \(F\) by 3.5 meV per primitive cell.
- Replacing the numerical smearing of 0.05 eV by the electronic temperature at 1300 K, 0.112 eV, lowers \(F\) by 17.6 meV.
- An on-site repulsion of \(U=1\) eV, a rough assumption, adds \(U(N/2)^2=141\) meV in mean field. This term is the same for every atom of the clean surface, so it cancels between the two clean cells.
- The same \(U\) times the 0.51 states per eV and spin at the Fermi level gives a Stoner product of 0.51. It is below one, so this mean-field model shows no instability towards uniform ferromagnetism; with the opposite sign of \(t\) the product would be 1.09. For a spin pattern of finite wave vector the density of states is replaced by the static susceptibility at that wave vector. The product is then 0.78 at \((\tfrac12,0)\), a pattern that fits the 2 by 2 cell, and 1.05 at \((\tfrac13,\tfrac13)\). At this \(U\) the uniform state is therefore marginally unstable to a pattern of period three, which neither of the two cells can hold.

The model also assumes a perfect 1 by 1 surface. Real GaN(0001) surfaces reconstruct or bind adatoms and hydrogen, depending on the growth conditions. Variation 2 estimates what a loss of the primitive periodicity does.

## Variation 1: a mesh displaced by half a step

**Question.** The primitive 12 by 12 mesh is displaced by half a step along both directions. Which supercell mesh matches it?

**Solution.** The primitive points are \(\kappa_i=(n_i+\tfrac12)/12\). The label rule gives

\[
K_i=2\kappa_i=\frac{n_i+\frac12}{6}\pmod 1 .
\]

This is a 6 by 6 mesh displaced by half of its own step. No Gamma-centred supercell mesh will do, whatever its density. Such a mesh contains \(K_i=0\), which would require \((2n_i+1)/12\) to be an integer, and an odd number is not divisible by 12.

On a hexagonal lattice the displacement has a further cost. A rotation by 60 degrees takes \((\kappa_1,\kappa_2)\) to \((\kappa_1+\kappa_2,-\kappa_1)\), which permutes the three cosines of the band. It carries the displaced point \((\tfrac1{24},\tfrac1{24})\) to \((\tfrac1{12},-\tfrac1{24})\). The first coordinate is a whole step, so the new point is not on the displaced mesh. That mesh breaks the sixfold symmetry, whereas the Gamma-centred mesh keeps it, because the rotation takes whole steps to whole steps.

## Variation 2: a surface without the primitive period

**Question.** In each 2 by 2 cell one orbital is raised by \(D=1\) eV, as a crude stand-in for a reconstruction. The electron number stays at three per supercell. Is the 6 by 6 mesh still equivalent to the primitive 12 by 12 mesh?

**Solution.** The states are no longer the same, since the primitive translations have ceased to be symmetries. The supercell translations remain, so \(\mathbf K\) is still a good label, and the shift mixes only the four primitive states that fold to the same \(\mathbf K\). Normalised over the four atoms of the supercell, each of these states has amplitude \(\tfrac12\) on the raised atom, placed at the origin. Every matrix element of the shift is therefore

\[
\tfrac12\,D\,\tfrac12=\frac D4=0.25\ \text{eV}.
\]

At each \(\mathbf K\) the Hamiltonian is the diagonal matrix of the four folded energies plus \(D/4\) in every entry. The 6 by 6 mesh still describes a crystal of side 3.84 nm, so it remains the consistent partner of the clean 12 by 12 calculation. Equivalence now means equal spacing and equal crystal size, not equal states.

The free-energy change caused by the shift, per 2 by 2 cell, is:

| Shifted cell | Clean primitive cell | Change (meV) |
|---|---|---|
| 120 by 120 | 240 by 240 | 358.7 |
| 6 by 6 | 12 by 12 | 359.5 |
| 6 by 6 | 6 by 6 | 321.2 |

Relative to the dense result, the matched pair is in error by 0.8 meV and the unmatched pair by \(-37.5\) meV.

The change is smaller than the first-order estimate \(DN=750\) meV, which holds the raised orbital at its original 0.75 electron. Electrons can lower the free energy by moving to the other three atoms.

At \(D=1\) eV the small error of the matched pair does not come from cancellation. The shifted cell alone has a mesh error of only \(-0.02\) meV, while the clean reference contributes \(+0.83\) meV, because its error of \(-0.83\) meV is subtracted. Matched meshes guarantee cancellation when the two surfaces are identical, and most of it survives a weak shift: at \(D=0.1\) eV the shifted cell is off by \(-0.71\) meV and the matched pair by only 0.12 meV. On coarse meshes matching need not give the smaller error: at \(D=1\) eV a 4 by 4 supercell mesh is off by \(-15\) meV with the matched 8 by 8 primitive mesh, and by \(+2\) meV, through accident, with a 4 by 4 primitive mesh. For different surfaces they remove the mismatch in spacing, and the remaining error must be found by refining both meshes together, for instance to 24 by 24 and 12 by 12.

## Table of computed values

```
lattice constant a = 0.32 nm
hopping t = 0.20 eV; smearing kT = 0.050 eV
electrons per 1x1 cell = 0.75; per 2x2 cell = 3.00
|b1| primitive = 22.672 nm^-1
|B1| supercell = 11.336 nm^-1
spacing, 1x1 cell with 12x12 = 1.8894 nm^-1
spacing, 2x2 cell with 6x6 = 1.8894 nm^-1
cell area 1x1 = 0.08868 nm^2; 2x2 = 0.35472 nm^2
points x area: 1x1 = 12.770 nm^2; 2x2 = 12.770 nm^2
side of equivalent periodic crystal = 3.84 nm
supercell divisions matching 12 (tried 1 to 24) = [6]
same, both meshes offset by half a step = [6]
same, only primitive mesh offset = []
full point counts: 12x12 = 144; 6x6 = 36
symmetry-reduced counts: 12x12 = 19; 6x6 = 7
largest level difference in all spectra = 3.9e-14 eV
band bottom = -1.200 eV; band top = 0.600 eV
Fermi level: 1x1 12x12 = -0.067597 eV; 2x2 6x6 = -0.067597 eV
F of 1x1 cell, 12x12 = -0.416310 eV
4 F of 1x1 cell, 12x12 = -1.665238 eV
F of 2x2 cell, 5x5 = -1.671571 eV; minus 4F = -6.3329 meV
F of 2x2 cell, 6x6 = -1.665238 eV; minus 4F = 0.0000 meV
F of 2x2 cell, 7x7 = -1.662530 eV; minus 4F = 2.7085 meV
F of 2x2 cell, 12x12 = -1.664434 eV; minus 4F = 0.8043 meV
F of 1x1 cell, 6x6 = -0.406737 eV
false energy, both cells 6x6 = -38.289 meV per 2x2
Neglected effects:
F of 1x1 cell, 240x240 = -0.416103 eV
mesh error of 12x12 = -0.2068 meV per 1x1
second-neighbour hopping 0.02 eV changes F by 3.49 meV per 1x1
growth temperature = 1300 K; kT = 0.1120 eV
electrons at growth temperature change F by -17.56 meV per 1x1
repulsion U = 1.0 eV: mean-field energy = 140.6 meV per 1x1
states at Fermi level per spin = 0.508 eV^-1 per 1x1
Stoner product U x states = 0.508 (no unit)
site shift D = 1.0 eV on one site in four; D/4 = 0.25 eV
F change by shift, dense meshes = 358.677 meV per 2x2
F change, 2x2 6x6 and 1x1 12x12 = 359.488 meV per 2x2
F change, 2x2 6x6 and 1x1 6x6 = 321.199 meV per 2x2
error of matched meshes = 0.811 meV per 2x2
error of unmatched meshes = -37.478 meV per 2x2
mesh error of shifted-site cell alone, 6x6 = -0.016 meV per 2x2
```
